# Why a Thomas-Fermi metal can repel a nearby charge in a semiconductor: test program

```python
"""Image interaction of a fixed charge in a semiconductor with a Thomas-Fermi metal.

Result under test: the charge is repelled close to the metal and attracted far
from it, with exactly one change of sign of the force, if eps > 1.
  eps    permittivity of the semiconductor (z > 0); metal background is 1 (z < 0)
  kappa  Thomas-Fermi wave number of the metal, 1/angstrom
  k      wave number parallel to the interface; Q = sqrt(k^2 + kappa^2)
  R      reflection factor (eps k - Q)/(eps k + Q)
  W(d)   e^2/(2 eps) * integral of R exp(-2 k d) dk, eV; force = -dW/dd
Lengths are in angstrom, energies in eV; positive force means repulsion.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import exp1

bohr = const.physical_constants["Bohr radius"][0] * 1e10
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e10      # eV angstrom
hbar2_2m = e2 * bohr / 2                                # eV angstrom^2
GX, GW = np.polynomial.legendre.leggauss(16)


def integrate_k(f, kmax, kmin):
    """Composite Gauss quadrature from 0 to kmax on geometric panels."""
    edges = np.concatenate(([0.0], np.geomspace(kmin, kmax, 70)))
    half = np.diff(edges)[:, None] / 2
    k = edges[:-1, None] + half * (1 + GX)
    return float(np.sum(half * GW * f(k)))


def reflection(k, eps, kappa):
    Q = np.sqrt(k**2 + kappa**2)
    return (eps * k - Q) / (eps * k + Q)


def energy(d, eps, kappa):
    f = lambda k: reflection(k, eps, kappa) * np.exp(-2 * k * d)
    return e2 / (2 * eps) * integrate_k(f, 20 / d, 1e-3 * min(kappa / eps, 1 / d))


def force(d, eps, kappa):
    f = lambda k: k * reflection(k, eps, kappa) * np.exp(-2 * k * d)
    return e2 / eps * integrate_k(f, 20 / d, 1e-3 * min(kappa / eps, 1 / d))


def bound_energy(d, eps):
    return e2 * (eps - 1) / (4 * eps * (eps + 1) * d)


def fd_mode(k, eps, kappa, h, wall, n, source, left=1.0, layer=0, weight=0.0):
    """Finite-difference potential of a unit source, one parallel wave number.

    wall and source are node indices; layer nodes beyond the wall carry
    the additional screening weight*kappa^2.
    """
    edge = np.where(np.arange(n + 1) <= wall, left, eps)
    node = np.arange(n)
    metal = left * k**2 + kappa**2
    s = np.where(node < wall, metal, eps * k**2)
    s[wall] = (metal + eps * k**2) / 2
    if layer:
        extra = weight * kappa**2
        s[wall + 1:wall + layer] += extra
        s[wall] += extra / 2
        s[wall + layer] += extra / 2
    band = np.zeros((3, n))
    band[1] = (edge[:-1] + edge[1:]) / h**2 + s
    band[0, 1:] = -edge[1:-1] / h**2
    band[2, :-1] = -edge[1:-1] / h**2
    rhs = np.zeros(n)
    rhs[source] = 4 * np.pi / h
    return solve_banded((1, 1), band, rhs)


def fd_energy(d, eps, kappa):
    """Interaction energy summed from finite-difference modes."""
    x, w = np.polynomial.legendre.leggauss(24)
    total = 0.0
    for kd, wt in zip(3.5 * (x + 1), 3.5 * w):
        k = kd / d
        nd = int(np.ceil(max(60, 400 * kd)))
        h = d / nd
        wall = int(18 / (k * h))
        n, src = 2 * wall + nd, wall + nd
        with_metal = fd_mode(k, eps, kappa, h, wall, n, src)[src]
        bulk = fd_mode(k, eps, 0.0, h, wall, n, src, left=eps)[src]
        total += wt / d * k / (2 * np.pi) * (with_metal - bulk)
    return 0.5 * e2 * total


def layer_reflection(k, eps, kappa, t, weight):
    """Reflection factor at z = t with a screening layer on 0 < z < t."""
    Q = np.sqrt(k**2 + kappa**2)
    P = np.sqrt(k**2 + weight * kappa**2 / eps)
    th = np.tanh(P * t)
    Y = eps * P * (Q + eps * P * th) / (eps * P + Q * th)
    return (eps * k - Y) / (eps * k + Y)


def layer_force(d, eps, kappa, t, weight):
    gap = d - t
    f = lambda k: k * layer_reflection(k, eps, kappa, t, weight) * np.exp(-2 * k * gap)
    return e2 / eps * integrate_k(f, 20 / gap, 1e-3 * min(kappa / eps, 1 / gap))


def nonlocal_v(k, z, eps, qs):
    """Bulk potential mode for permittivity 1 + 1/(1/(eps-1) + q^2/qs^2)."""
    P = np.sqrt(k**2 + eps * qs**2 / (eps - 1))
    return 2 * np.pi * (np.exp(-k * z) / (eps * k) + (1 - 1 / eps) * np.exp(-P * z) / P)


def nonlocal_energy(d, eps, kappa, qs):
    """Specular reflection of the nonlocal semiconductor at the wall."""
    def f(k):
        Q = np.sqrt(k**2 + kappa**2)
        v0, v1, v2 = (nonlocal_v(k, z, eps, qs) for z in (0.0, d, 2 * d))
        return k / (2 * np.pi) * (v2 - 2 * Q * v1**2 / (2 * np.pi + Q * v0))
    kmax = 20 / d if d > 0 else 1e5
    return 0.5 * e2 * integrate_k(f, kmax, 1e-4 * kappa / eps)


# Inputs of the example (rough typical values for the semiconductor)
eps, r_s, lattice, hole_mass, barrier = 7.0, 3.0, 4.3, 0.6, 1.0
valence_per_cell, temperature, carriers, depletion_field = 16, 300.0, 1e-7, 1e-3
kF = (9 * np.pi / 4) ** (1 / 3) / (r_s * bohr)
kappa = np.sqrt(4 * kF / (np.pi * bohr))
EF = hbar2_2m * kF**2
k0 = kappa / np.sqrt(eps**2 - 1)
ell = eps / kappa
d_force = brentq(force, 0.02 * ell, 10 * ell, args=(eps, kappa))
d_energy = brentq(energy, 0.02 * ell, 10 * ell, args=(eps, kappa))
depth = energy(d_force, eps, kappa)

# Reflection factor, cause of each part, and the half in the energy
worst_R = 0.0
for ratio in (0.3, 1.0, 3.0, 20.0):
    k = ratio * k0
    h, wall, nd = 1e-3 / k, 18000, 500
    n, src, d = 36500, wall + nd, 0.5 / k
    u = fd_mode(k, eps, kappa, h, wall, n, src)
    bulk = fd_mode(k, eps, 0.0, h, wall, n, src, left=eps)
    plain = fd_mode(k, eps, 0.0, h, wall, n, src)
    scale = eps * k / (2 * np.pi) * np.exp(2 * k * d)
    worst_R = max(worst_R, abs((u - bulk)[src] * scale - reflection(k, eps, kappa)))
    assert abs((plain - bulk)[src] * scale - (eps - 1) / (eps + 1)) < 1e-3
    z = h * np.arange(-wall, 1)
    mobile = -kappa**2 / (4 * np.pi) * u[:wall + 1] * h
    mobile[-1] /= 2
    from_mobile = np.sum(mobile * 4 * np.pi * np.exp(-k * (d - z)) / (k * (1 + eps)))
    assert abs(from_mobile - (u - plain)[src]) * scale < 1e-3
    assert from_mobile < 0
    Q = np.hypot(k, kappa)
    expected = -kappa**2 * np.exp(-k * d) / (Q * (eps * k + Q))
    assert abs(mobile.sum() / expected - 1) < 2e-3
    if ratio != 1.0:
        m, own = 10, []
        for s in (src - m, src + m):
            a = fd_mode(k, eps, kappa, h, wall, n, s)
            b = fd_mode(k, eps, 0.0, h, wall, n, s, left=eps)
            own.append((a - b)[s])
        ind = u - bulk
        assert abs(0.5 * (own[1] - own[0]) / (ind[src + m] - ind[src - m]) - 1) < 2e-3
assert worst_R < 1e-3

# Integrated energy on both sides of the change of sign
fd_rows = []
for d in (0.3 * d_force, 2 * d_force):
    fd_rows.append((d, fd_energy(d, eps, kappa), energy(d, eps, kappa)))
    assert abs(fd_rows[-1][1] - fd_rows[-1][2]) < 3e-3 * e2 / (4 * eps * d)
assert fd_rows[0][1] > 0 > fd_rows[1][1]

# One crossing for eps > 1, none for eps = 1
for ep in (1.5, 7.0, 12.0, 100.0, 1000.0):
    grid = np.geomspace(1e-3, 1e3, 150) * ep / kappa
    for quantity in (force, energy):
        signs = np.sign([quantity(d, ep, kappa) for d in grid])
        assert signs[0] > 0 > signs[-1] and np.count_nonzero(np.diff(signs)) == 1
assert all(force(d, 1.0, kappa) < 0 for d in np.geomspace(1e-3, 1e3, 60))

# Limits and the finite attraction energy at the wall
assert abs(energy(1e-5, eps, kappa) / bound_energy(1e-5, eps) - 1) < 1e-3
far = 20 * ell
assert abs(energy(far, eps, kappa) / (-e2 / (4 * eps * (far + ell))) - 1) < 1e-3
root = np.sqrt(eps**2 - 1)
mobile_wall = -e2 * kappa / (eps**2 - 1) * (eps * np.arccosh(eps) / root - 1)
R0 = (eps - 1) / (eps + 1)
direct = e2 / (2 * eps) * quad(lambda k: reflection(k, eps, kappa) - R0, 0, np.inf)[0]
assert abs(direct / mobile_wall - 1) < 1e-5

# High-permittivity law
t_force = brentq(lambda t: 2 * t**2 * np.exp(t) * exp1(t) - 2 * t + 1, 1, 2)
t_energy = brentq(lambda t: t * np.exp(t) * exp1(t) - 0.5, 0.1, 2)
big = 1000.0
for quantity, t in ((force, t_force), (energy, t_energy)):
    x = brentq(quantity, 0.02 * big / kappa, 10 * big / kappa, args=(big, kappa))
    assert abs(x * kappa / big / (t / 2) - 1) < 1e-3
for t in (0.2, 3.0):
    law = e2 * kappa / (2 * big**2) * (1 / t - 2 * np.exp(t) * exp1(t))
    assert abs(energy(t * big / (2 * kappa), big, kappa) / law - 1) < 5e-3

# Dispersion of the permittivity
kv = (3 * np.pi**2 * valence_per_cell / lattice**3) ** (1 / 3)
qs = np.sqrt(4 * kv / (np.pi * bohr))


def inverse_mode(q, k):
    q2 = q * q + k * k
    return 4 / (q2 * (1 + 1 / (1 / (eps - 1) + q2 / qs**2)))


for k, z in ((0.3, 1.0), (1.5, 0.6)):
    num = quad(inverse_mode, 0, np.inf, args=(k,), weight="cos", wvar=z)[0]
    assert abs(num / nonlocal_v(k, z, eps, qs) - 1) < 1e-5
assert abs(nonlocal_energy(2.0, eps, kappa, 1e5) - energy(2.0, eps, kappa)) < 1e-3
well = minimize_scalar(nonlocal_energy, bounds=(1.0, 30.0), method="bounded",
                       args=(eps, kappa, qs))

# Leakage of metal electrons into the gap
tail = 0.5 * np.sqrt(hbar2_2m / barrier)
k, h, wall, layer, nd = 1.0, 1e-3, 18000, 500, 800
n, src = 36800, wall + nd
u = fd_mode(k, eps, kappa, h, wall, n, src, layer=layer, weight=0.3)
bulk = fd_mode(k, eps, 0.0, h, wall, n, src, left=eps)
R_layer = (u - bulk)[src] * eps * k / (2 * np.pi) * np.exp(2 * k * (nd - layer) * h)
assert abs(R_layer - layer_reflection(k, eps, kappa, layer * h, 0.3)) < 1e-3
assert abs(layer_force(2.0, eps, kappa, tail, 0.0) - force(2.0, eps, kappa)) < 1e-5

# Other neglected effects
x = kappa / (2 * kF)
lindhard = 0.5 + (1 - x * x) / (4 * x) * np.log(abs((1 + x) / (1 - x)))
wall_pot = 2 * e2 * integrate_k(
    lambda k: k * np.exp(-k * d_force) / (eps * k + np.hypot(k, kappa)),
    40 / d_force, 1e-4)
kT = const.k * temperature / const.e
debye = np.sqrt(eps * kT / (4 * np.pi * e2 * carriers))

print(f"Semiconductor permittivity (rough, Cu2O): {eps:.1f}")
print(f"Metal density parameter r_s: {r_s:.1f} bohr")
print(f"Lattice constant (rough): {lattice:.1f} angstrom")
print(f"Metal Fermi wave number: {kF:.4f} 1/angstrom")
print(f"Metal Fermi energy: {EF:.3f} eV")
print(f"Thomas-Fermi wave number kappa: {kappa:.4f} 1/angstrom")
print(f"Screening length 1/kappa: {1 / kappa:.4f} angstrom")
print(f"Length eps/kappa: {ell:.3f} angstrom")
print(f"Wave number k0 where R = 0: {k0:.4f} 1/angstrom")
print(f"R at k0/3 and at 3 k0: {reflection(k0 / 3, eps, kappa):.4f}, "
      f"{reflection(3 * k0, eps, kappa):.4f}")
print(f"R for k to infinity: {R0:.4f}")
print(f"Energy zero at d: {d_energy:.3f} angstrom = {d_energy / 10:.4f} nm")
print(f"Force zero at d*: {d_force:.3f} angstrom = {d_force / 10:.4f} nm")
print(f"Energy at d*: {depth:.5f} eV")
print(f"High-eps constants d*kappa/eps, force and energy zero: "
      f"{t_force / 2:.4f}, {t_energy / 2:.4f}")
print(f"High-eps estimate of d* here: {t_force / 2 * ell:.3f} angstrom")
print(f"Mobile-charge energy at the wall: {mobile_wall:.4f} eV")
print("d (angstrom): total, bound part, mobile part, ideal image (eV); force (eV/angstrom)")
for d in (0.5, 1.0, 2.0, 3.0, 5.0, 10.0, 30.0):
    W, B = energy(d, eps, kappa), bound_energy(d, eps)
    print(f"  {d:5.1f}: {W:9.5f} {B:9.5f} {W - B:9.5f} "
          f"{-e2 / (4 * eps * d):9.5f}; {force(d, eps, kappa):9.5f}")
print(f"Shifted-image energy at 30 angstrom: {-e2 / (4 * eps * (30 + ell)):.5f} eV")
for d, num, formula in fd_rows:
    print(f"Finite differences / formula at {d:.3f} angstrom: {num:.5f} / {formula:.5f} eV")
print(f"Largest error of R against finite differences: {worst_R:.1e}")
print(f"Valence electrons per cell in dispersion model: {valence_per_cell}")
print(f"Valence screening wave number: {qs:.3f} 1/angstrom")
print("With dispersion, energy at d (angstrom):")
for d in (0.0, 0.5, 1.0, 2.0, 3.0, 5.0, 10.0):
    print(f"  {d:5.1f}: {nonlocal_energy(d, eps, kappa, qs):9.5f} eV")
print(f"With dispersion, energy minimum: {well.fun:.5f} eV at {well.x:.3f} angstrom")
print(f"Leakage length for a {barrier:.1f} eV barrier: {tail:.3f} angstrom")
print("Force at 2 angstrom for relative screening weight of the leakage layer:")
for weight in (0.0, 0.1, 0.3, 1.0):
    print(f"  weight {weight:.1f}: {layer_force(2.0, eps, kappa, tail, weight):9.5f} eV/angstrom")
print(f"Lindhard / Thomas-Fermi response at q = kappa: {lindhard:.3f}")
print(f"Electron energy shift at the wall for d*: {wall_pot:.3f} eV")
print(f"Hole mass (rough): {hole_mass:.1f} electron masses")
print(f"Hole confinement energy scale at d*: {hbar2_2m / hole_mass / d_force**2:.3f} eV")
print(f"Thermal energy at {temperature:.0f} K: {kT:.4f} eV")
print(f"Debye length at {carriers:.0e} carriers/angstrom^3: {debye:.1f} angstrom")
print(f"Energy over d* in a field of {depletion_field:.3f} eV/angstrom per unit charge: "
      f"{depletion_field * d_force:.5f} eV")
print("finished without a failed check")
```

Output:

```
Semiconductor permittivity (rough, Cu2O): 7.0
Metal density parameter r_s: 3.0 bohr
Lattice constant (rough): 4.3 angstrom
Metal Fermi wave number: 1.2089 1/angstrom
Metal Fermi energy: 5.568 eV
Thomas-Fermi wave number kappa: 1.7055 1/angstrom
Screening length 1/kappa: 0.5863 angstrom
Length eps/kappa: 4.104 angstrom
Wave number k0 where R = 0: 0.2462 1/angstrom
R at k0/3 and at 3 k0: -0.4966, 0.4711
R for k to infinity: 0.7500
Energy zero at d: 1.201 angstrom = 0.1201 nm
Force zero at d*: 3.128 angstrom = 0.3128 nm
Energy at d*: -0.05824 eV
High-eps constants d*kappa/eps, force and energy zero: 0.7798, 0.3050
High-eps estimate of d* here: 3.201 angstrom
Mobile-charge energy at the wall: -0.8499 eV
d (angstrom): total, bound part, mobile part, ideal image (eV); force (eV/angstrom)
    0.5:   0.30282   0.77141  -0.46859  -1.02855;   1.20980
    1.0:   0.03424   0.38570  -0.35146  -0.51427;   0.21827
    2.0:  -0.04898   0.19285  -0.24183  -0.25714;   0.02363
    3.0:  -0.05818   0.12857  -0.18675  -0.17142;   0.00101
    5.0:  -0.05257   0.07714  -0.12971  -0.10285;  -0.00410
   10.0:  -0.03593   0.03857  -0.07450  -0.05143;  -0.00242
   30.0:  -0.01507   0.01286  -0.02792  -0.01714;  -0.00044
Shifted-image energy at 30 angstrom: -0.01508 eV
Finite differences / formula at 0.938 angstrom: 0.04890 / 0.04891 eV
Finite differences / formula at 6.255 angstrom: -0.04754 / -0.04753 eV
Largest error of R against finite differences: 2.4e-05
Valence electrons per cell in dispersion model: 16
Valence screening wave number: 2.089 1/angstrom
With dispersion, energy at d (angstrom):
    0.0:   0.73986 eV
    0.5:   0.03653 eV
    1.0:   0.04742 eV
    2.0:  -0.00277 eV
    3.0:  -0.02586 eV
    5.0:  -0.03505 eV
   10.0:  -0.02924 eV
With dispersion, energy minimum: -0.03509 eV at 5.236 angstrom
Leakage length for a 1.0 eV barrier: 0.976 angstrom
Force at 2 angstrom for relative screening weight of the leakage layer:
  weight 0.0:   0.02363 eV/angstrom
  weight 0.1:   0.01188 eV/angstrom
  weight 0.3:  -0.00842 eV/angstrom
  weight 1.0:  -0.05907 eV/angstrom
Lindhard / Thomas-Fermi response at q = kappa: 0.813
Electron energy shift at the wall for d*: 0.593 eV
Hole mass (rough): 0.6 electron masses
Hole confinement energy scale at d*: 0.649 eV
Thermal energy at 300 K: 0.0259 eV
Debye length at 1e-07 carriers/angstrom^3: 100.0 angstrom
Energy over d* in a field of 0.001 eV/angstrom per unit charge: 0.00313 eV
finished without a failed check
```
